# Ionization of Nitrogen at Hexagonal and Cubic Sites in 4H-SiC: a program that tests the result

```python
"""Ionization of nitrogen on hexagonal (h) and cubic (k) sites of 4H-SiC.

Result under test: with half of the donors N_D on each site type and N_A
filled acceptors, the electron density n is the one positive root of
    n + N_A = (N_D/2) [K_h/(K_h+n) + K_k/(K_k+n)],
    K_i = (N_c/g_i) exp(-E_i/kT),
and the ionized fraction of site i is f_i = K_i/(K_i+n).
E_i: binding energy, g_i: donor degeneracy, N_c: effective density of
states of the conduction band, mu: chemical potential from the band edge.
Energies are in meV, densities in cm^-3.
The independent solution finds mu from Fermi-Dirac quadrature and an
explicit sum over the microstates of each donor.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

TEMPERATURE = 300.0
E_H, E_K = 50.0, 92.0
VALLEYS = 3
MASS = 0.4                         # geometric mean, electron masses
PRINCIPAL_MASSES = (0.8, 0.4, 0.2)  # same geometric mean, for the test
N_D = 1e17
N_A_COMP = 1e16
UNIT = 1e17                        # density scale of the cubic

KT_J = const.k * TEMPERATURE
KT = KT_J / const.e * 1e3

# ---------- derived formulas ----------
N_C = (VALLEYS * 2 * (MASS * const.m_e * KT_J
       / (2 * np.pi * const.hbar**2))**1.5 * 1e-6)


def site_constants(g_h=2.0, g_k=2.0):
    return (N_C / g_h * np.exp(-E_H / KT), N_C / g_k * np.exp(-E_K / KT))


def cubic_coefficients(donors, acceptors, k_h, k_k):
    d, a, h, k = (x / UNIT for x in (donors, acceptors, k_h, k_k))
    return [1.0, h + k + a, h * k + (a - d / 2) * (h + k), -h * k * (d - a)]


def solve_cubic(donors, acceptors=0.0, g_h=2.0, g_k=2.0):
    k_h, k_k = site_constants(g_h, g_k)
    roots = np.roots(cubic_coefficients(donors, acceptors, k_h, k_k))
    positive = [r.real for r in roots if abs(r.imag) < 1e-10 and r.real > 0]
    assert len(positive) == 1
    n = positive[0] * UNIT
    return n, k_h / (k_h + n), k_k / (k_k + n)


# ---------- independent solution ----------
def momentum_density_of_states():
    product = 1.0
    for mass in PRINCIPAL_MASSES:
        width = np.sqrt(mass * const.m_e * KT_J) / const.hbar
        k = np.linspace(-10 * width, 10 * width, 2001)
        energy = (const.hbar * k)**2 / (2 * mass * const.m_e)
        product *= np.sum(np.exp(-energy / KT_J)) * (k[1] - k[0]) / (2 * np.pi)
    return VALLEYS * 2 * product * 1e-6


N_C_NUMERIC = momentum_density_of_states()
T_GRID = np.linspace(0.0, 8.0, 2001)  # square root of energy/kT


def band_density(mu):
    integrand = 2 * T_GRID**2 / (1 + np.exp(T_GRID**2 - mu / KT))
    integral = np.sum(integrand) * (T_GRID[1] - T_GRID[0])
    return N_C_NUMERIC * 2 / np.sqrt(np.pi) * integral


def donor_site(mu, binding, excitations, pair_binding):
    """Probability of the empty donor and its mean charge."""
    electrons, weights = [0], [1.0]
    for excitation in excitations:
        electrons.append(1)
        weights.append(np.exp((mu + binding - excitation) / KT))
    if pair_binding is not None:
        electrons.append(2)
        weights.append(np.exp((2 * mu + binding + pair_binding) / KT))
    probability = np.array(weights) / np.sum(weights)
    return probability[0], 1 - np.dot(probability, electrons)


def solve_full(donors, acceptors=0.0, exc_h=(0, 0), exc_k=(0, 0), pair=None):
    def imbalance(mu):
        charge_h = donor_site(mu, E_H, exc_h, pair)[1]
        charge_k = donor_site(mu, E_K, exc_k, pair)[1]
        positive = donors / 2 * (charge_h + charge_k)
        return (band_density(mu) + acceptors - positive) / donors
    mu = brentq(imbalance, -800.0, 100.0, xtol=1e-10)
    return (band_density(mu), donor_site(mu, E_H, exc_h, pair)[0],
            donor_site(mu, E_K, exc_k, pair)[0], mu)


def odds_ratio(f_h, f_k):
    return f_h / (1 - f_h) / (f_k / (1 - f_k))


# ---------- tests ----------
assert abs(N_C_NUMERIC / N_C - 1) < 1e-8

# Tolerance on fractions: the formula uses Boltzmann statistics for the band,
# whose error grows in proportion to n/N_c.
ratio_formula = np.exp((E_K - E_H) / KT)
dopings = (1e15, 1e16, 1e17, 1e18)
table = []
for donors in dopings:
    n_c, fh_c, fk_c = solve_cubic(donors)
    n_f, fh_f, fk_f, _ = solve_full(donors)
    error = max(abs(fh_c - fh_f), abs(fk_c - fk_f))
    assert error < (0.001 if donors <= 1e17 else 0.005)
    assert abs(odds_ratio(fh_f, fk_f) / ratio_formula - 1) < 1e-6
    table.append((donors, n_c, fh_c, fk_c, error))
assert all(a[2] > b[2] and a[3] > b[3] for a, b in zip(table, table[1:]))

n, f_h, f_k = solve_cubic(N_D)
n_full, fh_full, fk_full, mu_full = solve_full(N_D)

n_comp, fh_comp, fk_comp = solve_cubic(N_D, N_A_COMP)
comp_full = solve_full(N_D, N_A_COMP)
assert abs(fh_comp - comp_full[1]) < 0.001
assert abs(fk_comp - comp_full[2]) < 0.001
assert abs(n_comp / comp_full[0] - 1) < 0.002
assert comp_full[0] < n_full
assert comp_full[1] > fh_full and comp_full[2] > fk_full
assert abs(odds_ratio(*comp_full[1:3]) / ratio_formula - 1) < 1e-6

# A second electron bound by 10 meV on a neutral donor hardly matters.
pair_full = solve_full(N_D, pair=10.0)
pair_change = max(abs(pair_full[1] - fh_full), abs(pair_full[2] - fk_full))
assert pair_change < 0.003

# Range allowed by the six 1s spin-valley states (effective g from 2 to 6).
low_h, high_k = solve_cubic(N_D, g_h=6, g_k=2)[1:]
high_h, low_k = solve_cubic(N_D, g_h=2, g_k=6)[1:]
both_six = solve_cubic(N_D, g_h=6, g_k=6)
for split_h, split_k in itertools.product((0, 8, 30, 100), repeat=2):
    _, fh_s, fk_s, _ = solve_full(N_D, exc_h=(0, 0) + (split_h,) * 4,
                                  exc_k=(0, 0) + (split_k,) * 4)
    assert low_h - 0.001 < fh_s < high_h + 0.001
    assert low_k - 0.001 < fk_s < high_k + 0.001
    g_h = 2 + 4 * np.exp(-split_h / KT)
    g_k = 2 + 4 * np.exp(-split_k / KT)
    _, fh_g, fk_g = solve_cubic(N_D, g_h=g_h, g_k=g_k)
    assert max(abs(fh_g - fh_s), abs(fk_g - fk_s)) < 0.001
    expected = g_k / g_h * ratio_formula
    assert abs(odds_ratio(fh_s, fk_s) / expected - 1) < 1e-6

# ---------- output ----------
K_H, K_K = site_constants()
coefficients = cubic_coefficients(N_D, 0.0, K_H, K_K)
print(f"temperature: {TEMPERATURE:.0f} K, kT = {KT:.3f} meV")
print(f"binding energies h, k: {E_H:.0f}, {E_K:.0f} meV")
print(f"valleys: {VALLEYS}, mass per valley: {MASS} electron masses")
print(f"N_c from formula: {N_C:.4e} cm^-3")
print(f"N_c from momentum integrals: {N_C_NUMERIC:.4e} cm^-3")
print(f"Boltzmann factors exp(-E/kT) h, k: {np.exp(-E_H/KT):.4f}, "
      f"{np.exp(-E_K/KT):.5f}")
print(f"K_h, K_k (g=2): {K_H:.4e}, {K_K:.4e} cm^-3")
print("Main case: N_D = %.0e cm^-3, N_A = 0, g = 2" % N_D)
print("cubic coefficients, n in 1e17 cm^-3: "
      + ", ".join(f"{c:.4f}" for c in coefficients))
print(f"electron density n: {n:.4e} cm^-3")
print(f"n/N_c: {n/N_C:.5f}")
print(f"mu from band edge (Boltzmann): {KT*np.log(n/N_C):.2f} meV")
print(f"ionized fraction h: {f_h:.4f}")
print(f"ionized fraction k: {f_k:.4f}")
print(f"mean ionized fraction: {(f_h+f_k)/2:.4f}")
print(f"ionized donors h, k: {N_D/2*f_h:.4e}, {N_D/2*f_k:.4e} cm^-3")
print(f"share of neutral donors on k sites: {(1-f_k)/(2-f_h-f_k):.4f}")
print(f"odds ratio h/k, exp((E_k-E_h)/kT): {ratio_formula:.4f}")
print("Independent Fermi-Dirac and microstate solution")
print(f"n: {n_full:.4e} cm^-3, mu: {mu_full:.2f} meV")
print(f"fractions h, k: {fh_full:.4f}, {fk_full:.4f}")
print(f"odds ratio h/k: {odds_ratio(fh_full, fk_full):.4f}")
print(f"largest change of a fraction by second electron bound "
      f"by 10 meV: {pair_change:.5f}")
print("Compensated case: N_A = %.0e cm^-3" % N_A_COMP)
print(f"n: {n_comp:.4e} cm^-3, fractions h, k: {fh_comp:.4f}, {fk_comp:.4f}")
print(f"mean fraction: {(fh_comp+fk_comp)/2:.4f}, n/N_D: {n_comp/N_D:.4f}")
print("Doping series, N_A = 0: N_D, n (cm^-3), f_h, f_k, formula error")
for donors, dens, frac_h, frac_k, error in table:
    print(f"  {donors:.0e}  {dens:.4e}  {frac_h:.4f}  {frac_k:.4f}  {error:.5f}")
print("Main case with effective degeneracies between 2 and 6")
print(f"range of f_h: {low_h:.4f} (g_h=6, g_k=2) to {high_h:.4f} (g_h=2, g_k=6)")
print(f"range of f_k: {low_k:.4f} (g_h=2, g_k=6) to {high_k:.4f} (g_h=6, g_k=2)")
print(f"g_h=g_k=6: n = {both_six[0]:.4e} cm^-3, fractions h, k: "
      f"{both_six[1]:.4f}, {both_six[2]:.4f}")
print("success")
```

Running it gives:

```
temperature: 300 K, kT = 25.852 meV
binding energies h, k: 50, 92 meV
valleys: 3, mass per valley: 0.4 electron masses
N_c from formula: 1.9045e+19 cm^-3
N_c from momentum integrals: 1.9045e+19 cm^-3
Boltzmann factors exp(-E/kT) h, k: 0.1446, 0.02848
K_h, K_k (g=2): 1.3765e+18, 2.7116e+17 cm^-3
Main case: N_D = 1e+17 cm^-3, N_A = 0, g = 2
cubic coefficients, n in 1e17 cm^-3: 1.0000, 16.4770, 29.0875, -37.3260
electron density n: 8.5140e+16 cm^-3
n/N_c: 0.00447
mu from band edge (Boltzmann): -139.87 meV
ionized fraction h: 0.9418
ionized fraction k: 0.7610
mean ionized fraction: 0.8514
ionized donors h, k: 4.7088e+16, 3.8052e+16 cm^-3
share of neutral donors on k sites: 0.8040
odds ratio h/k, exp((E_k-E_h)/kT): 5.0766
Independent Fermi-Dirac and microstate solution
n: 8.5123e+16 cm^-3, mu: -139.83 meV
fractions h, k: 0.9417, 0.7608
odds ratio h/k: 5.0766
largest change of a fraction by second electron bound by 10 meV: 0.00043
Compensated case: N_A = 1e+16 cm^-3
n: 7.6382e+16 cm^-3, fractions h, k: 0.9474, 0.7802
mean fraction: 0.8638, n/N_D: 0.7638
Doping series, N_A = 0: N_D, n (cm^-3), f_h, f_k, formula error
  1e+15  9.9780e+14  0.9993  0.9963  0.00000
  1e+16  9.7904e+15  0.9929  0.9652  0.00001
  1e+17  8.5140e+16  0.9418  0.7610  0.00025
  1e+18  5.3017e+17  0.7219  0.3384  0.00157
Main case with effective degeneracies between 2 and 6
range of f_h: 0.8500 (g_h=6, g_k=2) to 0.9485 (g_h=2, g_k=6)
range of f_k: 0.5472 (g_h=2, g_k=6) to 0.7700 (g_h=6, g_k=2)
g_h=g_k=6: n = 7.1241e+16 cm^-3, fractions h, k: 0.8656, 0.5592
success
```
